# Surface Generation at a Silicon–Oxide Interface under Hole Accumulation: a numerical check

```python
"""
Generation at an oxide-silicon interface with many holes and few electrons.
Result under test:
    G = 2 sigma v kT Dit (ni^2/p) ln(p/ni),   p >> ni and n << ni^2/p
sigma: cross section (equal for both carriers), v: thermal speed,
Dit: interface traps per area and energy (uniform), ni: intrinsic density,
n, p: electron and hole densities at the surface, G: net pairs per area and time.
Trap energy is x = (E - Ei)/kT. Internal units are SI, with kT in eV and Dit
per eV and m^2. Independent side: steady two-step trap kinetics summed over x.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq

q, hbar, m0 = const.e, const.hbar, const.m_e
kB_eV = const.k / const.e


def trap_rate(x, n, p, cn, cp, ni):
    """Net electron emission to the conduction band of one steady trap."""
    n1, p1 = ni * np.exp(x), ni * np.exp(-x)
    fill = cn * n + cp * p1
    empty = cn * n1 + cp * p
    return cn * (n1 * fill - n * empty) / (fill + empty)


def kinetic_G(n, p, cn, cp, ni, kT, Dit, limit=60.0, shape=None):
    x = np.linspace(-limit, limit, 24001)
    y = trap_rate(x, n, p, cn, cp, ni)
    if shape is not None:
        y = y * shape(x)
    return kT * Dit * trapezoid(y, x)


def law_G(p, c, ni, kT, Dit):
    return 2 * c * kT * Dit * ni**2 / p * np.log(p / ni)


def close(a, b, tol):
    return abs(a / b - 1) < tol


# Inputs: rough typical values for a pinned photodiode
T = 300.0
kT = kB_eV * T
ni, p = 1e16, 1e24
sigma, v = 1e-19, 1e5
Dit = 1e15
c = sigma * v
W, mobility = 100e-9, 0.025
D = mobility * kT
gap, gap0 = 1.12, 1.20
eps = 11.7 * const.epsilon_0
L = np.log(p / ni)
n0 = ni**2 / p

# Closed form for n + p > 2 ni, including net recombination
for n_t, p_t in [(0, 3 * ni), (5 * ni, 2 * ni), (0.4 * n0, p), (3 * n0, p)]:
    s = n_t + p_t
    a = np.arccosh(s / (2 * ni))
    closed = 2 * c * kT * Dit * (ni**2 - n_t * p_t) * a / np.sqrt(s**2 - 4 * ni**2)
    assert close(kinetic_G(n_t, p_t, c, c, ni, kT, Dit), closed, 1e-6)

# Limit of many holes, with its first correction
for ratio in (30.0, 100.0):
    r = kinetic_G(0, ratio * ni, c, c, ni, kT, Dit) / law_G(ratio * ni, c, ni, kT, Dit)
    predicted = (2 - 1 / np.log(ratio)) / ratio**2
    assert close(r - 1, predicted, 0.02)
G = kinetic_G(0, p, c, c, ni, kT, Dit)
G_law = law_G(p, c, ni, kT, Dit)
assert close(G, G_law, 1e-6)

# Fully depleted surface, reduction, and zero generation in equilibrium
G_dep = kinetic_G(0, 0, c, c, ni, kT, Dit)
assert close(G_dep, np.pi / 2 * c * kT * Dit * ni, 1e-6)
assert close(G / G_dep, 4 / np.pi * ni / p * L, 1e-6)
assert abs(kinetic_G(n0, p, c, c, ni, kT, Dit)) < 1e-6 * G

# Flat window of active traps, and loss due to the finite gap
assert close(trap_rate(0.0, 0, p, c, c, ni), c * n0, 1e-6)
assert close(trap_rate(0.7 * L, 0, p, c, c, ni), c * n0, 0.01)
outside = 1 - kinetic_G(0, p, c, c, ni, kT, Dit, limit=L) / G
assert close(outside, np.log(2) / L, 1e-3)
xg = gap / (2 * kT)
gap_loss = 1 - kinetic_G(0, p, c, c, ni, kT, Dit, limit=xg) / G
assert close(gap_loss, np.log1p(np.exp(L - xg)) / L, 1e-2)

# Unequal capture coefficients
for fn, fp in [(10, 1), (1, 10), (1, 0.01)]:
    numeric = kinetic_G(0, p, fn * c, fp * c, ni, kT, Dit)
    formula = fn * c * kT * Dit * n0 * (2 * L + np.log(fp / fn))
    assert close(numeric, formula, 1e-5)
factor_n10 = kinetic_G(0, p, 10 * c, c, ni, kT, Dit) / G
factor_p10 = kinetic_G(0, p, c, 10 * c, ni, kT, Dit) / G


# Drainage: electrons diffuse through the neutral hole layer to a perfect sink
def drained(S, inv_tau, cells=200):
    """Surface density / n0 and collected flux / n0, by finite differences."""
    h = W / cells
    A = np.zeros((cells, cells))
    b = np.full(cells, inv_tau * h)
    for i in range(cells):
        A[i, i] = 2 * D / h + inv_tau * h
        if i > 0:
            A[i, i - 1] = -D / h
        if i < cells - 1:
            A[i, i + 1] = -D / h
    A[0, 0] = D / h + S + inv_tau * h / 2
    b[0] = S + inv_tau * h / 2
    y = np.linalg.solve(A, b)
    return y[0], D * y[-1] / h + inv_tau * h / 2


S = 2 * c * kT * Dit * L
for scale in (1, 1000):
    y_s, flux = drained(scale * S, 0.0)
    assert close(flux, scale * S / (1 + scale * S * W / D), 1e-7)
    assert close(kinetic_G(y_s * n0, p, c, c, ni, kT, scale * Dit), flux * n0, 1e-5)
y_s, flux = drained(S, 0.0)
tau_layer = 1e-6
layer_extra = drained(S, 1 / tau_layer)[1] / flux - 1


# U-shaped trap density: tenfold at the band edges
def u_shape(x):
    return 1 + 9 * (x / xg)**4


def shape_factor(p_s):
    return (kinetic_G(0, p_s, c, c, ni, kT, Dit, xg, u_shape)
            / kinetic_G(0, p_s, c, c, ni, kT, Dit, xg))


u_acc, u_dep = shape_factor(p), shape_factor(0)
window_mean = quad(u_shape, -L, L)[0] / (2 * L)
# the window edges are about kT wide, which shifts the mean by a few percent
assert close(u_acc, window_mean, 0.06)
assert close(u_dep, 1.0, 0.01)

# Gap narrowing in the hole layer
narrowing = 0.030
ni_eff = ni * np.exp(narrowing / (2 * kT))
bgn = kinetic_G(0, p, c, c, ni_eff, kT, Dit) / G

# Positive oxide charge lowers the hole density at the surface
Q_ox = 1e15
field_s = q * Q_ox / eps
debye = np.sqrt(eps * kT / (q * p))
slope = field_s * debye / kT
u_s = brentq(lambda u: np.exp(-u) + u - 1 - slope**2 / 2, 1e-6, 50)


def reached(z, y):
    return y[1] - slope


reached.terminal = True
sol = solve_ivp(lambda z, y: [y[1], -np.expm1(-y[0])], (0, 60), [1e-5, 1e-5],
                events=reached, rtol=1e-9, atol=1e-12)
assert close(sol.y_events[0][0][0], u_s, 1e-4)
p_s = p * np.exp(-u_s)
charge_factor = kinetic_G(0, p_s, c, c, ni, kT, Dit) / G

# Hole degeneracy: equilibrium electron density relative to ni^2/p
Nv = 3e25


def hole_filling(eta):
    f = quad(lambda t: 2 * t * t / (1 + np.exp(t * t - eta)), 0, 8)[0]
    return 2 / np.sqrt(np.pi) * f


eta = brentq(lambda e: hole_filling(e) - p / Nv, -10, 2)
degeneracy = p / Nv / np.exp(eta)


# Temperature, with sigma, v and p held fixed
def ni_at(temp):
    return ni * (temp / T)**1.5 * np.exp(-gap0 / (2 * kB_eV) * (1 / temp - 1 / T))


def G_at(temp, p_surf):
    return kinetic_G(0, p_surf, c, c, ni_at(temp), kB_eV * temp, Dit)


def activation(p_surf):
    change = np.log(G_at(T + 1, p_surf) / G_at(T - 1, p_surf))
    return kB_eV * change / (1 / (T - 1) - 1 / (T + 1))


Ea_acc, Ea_dep = activation(p), activation(0)
assert abs(Ea_acc - (gap0 + 4 * kT - (gap0 / 2 + 1.5 * kT) / L)) < 1e-3
assert abs(Ea_dep - (gap0 / 2 + 2.5 * kT)) < 1e-3
T_hot = 333.15
G_hot, G_dep_hot = G_at(T_hot, p), G_at(T_hot, 0)

# Depleted well: midgap bulk traps, junction field, band-to-band tunnelling
W_well, tau_bulk, V_well = 500e-9, 1e-3, 2.0
assert close(trap_rate(0.0, 0, 0, c, c, ni), c * ni / 2, 1e-9)
G_well = ni * W_well / (2 * tau_bulk)
N_well = 2 * eps * V_well / (q * W_well**2)
F_well = 2 * V_well / W_well
m_t = 0.2 * m0
wkb = 4 * np.sqrt(2 * m_t) * (q * gap)**1.5 / (3 * q * hbar * F_well)
length = gap / F_well
kappa0 = np.sqrt(2 * m_t * q * gap) / hbar
wkb_num = 2 * length * quad(lambda t: kappa0 * np.sqrt(1 - t), 0, 1)[0]
assert close(wkb, wkb_num, 1e-6)

combined = bgn * charge_factor * u_acc


def nA(g):
    return g * q * 1e5


def per_um2(g):
    return g * 1e-12


print(f"temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"intrinsic density ni = {ni*1e-6:.1e} cm^-3")
print(f"hole density p = {p*1e-6:.1e} cm^-3")
print(f"Dit = {Dit*1e-4:.1e} cm^-2 eV^-1")
print(f"sigma = {sigma*1e4:.1e} cm^2, v = {v*100:.1e} cm/s")
print(f"hole layer W = {W*1e9:.0f} nm, mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"electron diffusion constant D = {D*1e4:.3f} cm^2/s")
print(f"ln(p/ni) = {L:.3f}")
print(f"window half width kT ln(p/ni) = {kT*L:.4f} eV")
print(f"share of G from outside the window = {100*outside:.2f} %")
print(f"equilibrium electrons ni^2/p = {n0*1e-6:.1f} cm^-3")
print(f"G, kinetic sum = {G*1e-4:.5e} cm^-2 s^-1")
print(f"G, formula     = {G_law*1e-4:.5e} cm^-2 s^-1")
print(f"G0, depleted surface = {G_dep*1e-4:.4e} cm^-2 s^-1")
print(f"G/G0 = {G/G_dep:.3e}")
print(f"current: G {nA(G):.3e}, G0 {nA(G_dep):.2f} nA/cm^2")
print(f"electrons/s/um^2: G {per_um2(G):.3e}, G0 {per_um2(G_dep):.1f}")
for p_row in (1e20, 1e22, 1e24):
    g_row = kinetic_G(0, p_row, c, c, ni, kT, Dit)
    print(f"p = {p_row*1e-6:.0e} cm^-3: G/G0 = {g_row/G_dep:.3e}")
print(f"surface velocity S = {S*100:.1f} cm/s")
print(f"drainage velocity D/W = {D/W*100:.3e} cm/s")
print(f"S W/D = {S*W/D:.3e}")
print(f"surface electrons n/(ni^2/p) = {y_s:.3e}")
print(f"layer lifetime {tau_layer*1e6:.0f} us adds {100*layer_extra:.2f} % to G")
print(f"finite gap {gap:.2f} eV removes {100*gap_loss:.2f} % of G")
print(f"10x electron cross section: G x {factor_n10:.3f}")
print(f"10x hole cross section: G x {factor_p10:.3f}")
print(f"gap narrowing {narrowing*1000:.0f} meV: G x {bgn:.2f}")
print(f"oxide charge {Q_ox*1e-4:.0e} cm^-2: field {field_s*1e-8:.4f} MV/cm")
print(f"Debye length = {debye*1e9:.2f} nm, bending = {u_s*kT*1000:.2f} meV")
print(f"surface holes = {p_s*1e-6:.3e} cm^-3: G x {charge_factor:.3f}")
print(f"U-shaped Dit (10x at edges): G x {u_acc:.3f}, G0 x {u_dep:.4f}")
print(f"mean of U-shaped Dit over the window = {window_mean:.3f} x midgap")
print(f"hole degeneracy (Nv = {Nv*1e-6:.0e} cm^-3): G x {degeneracy:.4f}")
print(f"narrowing, charge and U shape multiplied: G x {combined:.2f}")
print(f"G/G0 with these factors multiplied = {combined*G/(u_dep*G_dep):.2e}")
print(f"gap extrapolated to 0 K = {gap0:.2f} eV")
print(f"activation energy: G {Ea_acc:.3f} eV, G0 {Ea_dep:.3f} eV")
print(f"ni at {T_hot:.2f} K = {ni_at(T_hot)*1e-6:.3e} cm^-3")
print(f"at {T_hot:.2f} K: G x {G_hot/G:.1f}, G0 x {G_dep_hot/G_dep:.2f}")
print(f"at {T_hot:.2f} K: G = {nA(G_hot):.3e} nA/cm^2")
print(f"at {T_hot:.2f} K: G/G0 = {G_hot/G_dep_hot:.3e}")
print(f"well: width {W_well*1e9:.0f} nm, lifetime {tau_bulk*1000:.0f} ms")
print(f"well generation = {G_well*1e-4:.2e} cm^-2 s^-1")
print(f"well current = {nA(G_well):.4f} nA/cm^2")
print(f"well generation / G = {G_well/G:.0f}")
print(f"well generation / G0 = {G_well/G_dep:.2e}")
print(f"well potential {V_well:.1f} V, doping {N_well*1e-6:.2e} cm^-3")
print(f"peak field in well = {F_well*1e-8:.3f} MV/cm")
print(f"band-to-band exponent (one-band linear barrier, mass {m_t/m0:.1f} m0) = {wkb:.0f}")
print("success")
```

Output:

```
temperature 300 K, kT = 0.02585 eV
intrinsic density ni = 1.0e+10 cm^-3
hole density p = 1.0e+18 cm^-3
Dit = 1.0e+11 cm^-2 eV^-1
sigma = 1.0e-15 cm^2, v = 1.0e+07 cm/s
hole layer W = 100 nm, mobility = 250 cm2/Vs
electron diffusion constant D = 6.463 cm^2/s
ln(p/ni) = 18.421
window half width kT ln(p/ni) = 0.4762 eV
share of G from outside the window = 3.76 %
equilibrium electrons ni^2/p = 100.0 cm^-3
G, kinetic sum = 9.52423e+04 cm^-2 s^-1
G, formula     = 9.52423e+04 cm^-2 s^-1
G0, depleted surface = 4.0608e+11 cm^-2 s^-1
G/G0 = 2.345e-07
current: G 1.526e-05, G0 65.06 nA/cm^2
electrons/s/um^2: G 9.524e-04, G0 4060.8
p = 1e+14 cm^-3: G/G0 = 1.173e-03
p = 1e+16 cm^-3: G/G0 = 1.759e-05
p = 1e+18 cm^-3: G/G0 = 2.345e-07
surface velocity S = 952.4 cm/s
drainage velocity D/W = 6.463e+05 cm/s
S W/D = 1.474e-03
surface electrons n/(ni^2/p) = 1.471e-03
layer lifetime 1 us adds 1.05 % to G
finite gap 1.12 eV removes 0.21 % of G
10x electron cross section: G x 9.375
10x hole cross section: G x 1.062
gap narrowing 30 meV: G x 3.09
oxide charge 1e+11 cm^-2: field 0.0155 MV/cm
Debye length = 4.09 nm, bending = 6.59 meV
surface holes = 7.749e+17 cm^-3: G x 1.273
U-shaped Dit (10x at edges): G x 2.014, G0 x 1.0012
mean of U-shaped Dit over the window = 1.941 x midgap
hole degeneracy (Nv = 3e+19 cm^-3): G x 0.9883
narrowing, charge and U shape multiplied: G x 7.92
G/G0 with these factors multiplied = 1.86e-06
gap extrapolated to 0 K = 1.20 eV
activation energy: G 1.269 eV, G0 0.665 eV
ni at 333.15 K = 1.178e+11 cm^-3
at 333.15 K: G x 133.5, G0 x 13.08
at 333.15 K: G = 2.038e-03 nA/cm^2
at 333.15 K: G/G0 = 2.393e-06
well: width 500 nm, lifetime 1 ms
well generation = 2.50e+08 cm^-2 s^-1
well current = 0.0401 nA/cm^2
well generation / G = 2625
well generation / G0 = 6.16e-04
well potential 2.0 V, doping 1.03e+16 cm^-3
peak field in well = 0.080 MV/cm
band-to-band exponent (one-band linear barrier, mass 0.2 m0) = 453
success
```
